\section*{Inclination of {10-11} and {11-22} facets in gallium nitride}

\section{Question}

I am looking at cross-sections of GaN stripes grown through openings in a mask on a (0001) surface. The sloping side walls are labelled $\{10\bar11\}$ or $\{11\bar22\}$, depending on the stripe direction. I was told that $c/a = 1.626$ is all I need to show that these facets incline to the basal plane at about $62.0^\circ$ and $58.4^\circ$.

I drew the two basal axes $\mathbf a_1$ and $\mathbf a_2$ as two neighbouring edges of an equilateral triangle, marked where each plane cuts the axes, and worked out the slope. For $\{10\bar11\}$ I get $62.0^\circ$, as I should. For $\{11\bar22\}$ the same method gives $43.2^\circ$. Why does one work and not the other? I also don't see what the third index is for, or how far I can trust the angles on a real wafer.

\section{Answer}

Your method is sound, but your axes are not the ones to which the indices refer. In the four-index notation $\mathbf a_1$ and $\mathbf a_2$ enclose $120^\circ$, not $60^\circ$. The first facet happens not to notice the difference; the second does.

\subsection{Axes and indices}

The basal axes $\mathbf a_1$ and $\mathbf a_2$ have length $a$ and enclose $120^\circ$. The axis $\mathbf c$ has length $c$ and is normal to both. The plane $(hkil)$ passes through the points
\begin{equation}
\frac{\mathbf a_1}{h},\qquad \frac{\mathbf a_2}{k},\qquad \frac{\mathbf c}{l},
\end{equation}
and a zero index means that the plane is parallel to that axis. A bar over an index is a minus sign.

The third index belongs to a third basal axis, $\mathbf a_3=-(\mathbf a_1+\mathbf a_2)$, which the plane cuts at $\mathbf a_3/i$ with $i=-(h+k)$. It adds no information, but it makes the hexagonal symmetry visible and offers a check on a drawing, used below.

I treat the facets as flat lattice planes and measure the acute angle $\theta$ between facet and basal plane.

\subsection{Reducing the problem to a right triangle}

Let the facet plane cut the $c$ axis at height $z$ above the origin $O$, at the point $P$. It cuts the basal plane in a line, called its trace. Let $F$ be the point of the trace nearest to $O$, and let $d=OF$.

The line $OF$ is perpendicular to the trace because $F$ is the nearest point. The line $OP$ is perpendicular to it too, because the $c$ axis is normal to every line in the basal plane. The whole triangle $OFP$ therefore lies in a plane perpendicular to the trace, and so $FP$ is also perpendicular to the trace.

The angle between two planes is the angle between two lines, one in each plane, both perpendicular to their common line. Here these are $FO$ and $FP$, so $\theta$ is the angle of the triangle at $F$. The right angle is at $O$, which gives
\begin{equation}
\tan\theta=\frac{OP}{OF}=\frac{z}{d}.
\label{eq:tri}
\end{equation}
What remains is to find $z$ and $d$ for each facet.

\subsection{The facet $(10\bar11)$}

With $h=1$, $k=0$, $l=1$, the plane passes through the tip of $\mathbf a_1$, is parallel to $\mathbf a_2$, and cuts the $c$ axis at $z=c$. Its trace is the line through the tip of $\mathbf a_1$ parallel to $\mathbf a_2$. The distance from $O$ to this line is the part of $\mathbf a_1$ perpendicular to $\mathbf a_2$:
\begin{equation}
d=a\sin120^\circ=\frac{\sqrt3}{2}\,a .
\end{equation}
As a check, $i=-1$ says that the point $-\mathbf a_3=\mathbf a_1+\mathbf a_2$ lies on the trace. It does: it is reached from the tip of $\mathbf a_1$ by a step $\mathbf a_2$. Equation (\ref{eq:tri}) now gives
\begin{equation}
\tan\theta=\frac{c}{\sqrt3\,a/2}=\frac{2}{\sqrt3}\,\frac{c}{a}.
\label{eq:p}
\end{equation}

\subsection{The facet $(11\bar22)$}

With $h=k=1$ and $l=2$, the plane passes through the tips of $\mathbf a_1$ and $\mathbf a_2$ and cuts the $c$ axis at $z=c/2$. The origin and the two tips form an isosceles triangle, so the point of the trace nearest to $O$ is the midpoint $(\mathbf a_1+\mathbf a_2)/2$. Its distance follows from
\begin{align}
|\mathbf a_1+\mathbf a_2|^2
&=a^2+a^2+2a^2\cos120^\circ \nonumber\\
&=2a^2-a^2=a^2,
\end{align}
so that $d=a/2$. The third index agrees: $i=-2$ puts the point $-\mathbf a_3/2=(\mathbf a_1+\mathbf a_2)/2$ on the trace, and this is the midpoint. Hence
\begin{equation}
\tan\theta=\frac{c/2}{a/2}=\frac{c}{a}.
\label{eq:s}
\end{equation}

\subsection{Putting in the number}

For $c/a=1.626$,
\begin{align}
\{10\bar11\}:\quad \tan\theta&=\frac{1.6260}{0.8660}=1.8775, & \theta&=61.96^\circ\approx62.0^\circ,\\
\{11\bar22\}:\quad \tan\theta&=\frac{0.8130}{0.5000}=1.6260, & \theta&=58.41^\circ\approx58.4^\circ.
\end{align}

These hold for the whole families, not just for the two planes chosen. A rotation by $60^\circ$ about the $c$ axis takes $\mathbf a_1$ to $-\mathbf a_3$, $\mathbf a_2$ to $-\mathbf a_1$ and $\mathbf a_3$ to $-\mathbf a_2$. It therefore turns the indices $(h,k,i)$ into $(-k,-i,-h)$ and leaves $l$ alone. Starting from $(10\bar11)$, repeated rotation gives $(01\bar11)$, $(\bar1101)$ and so on, through all six upward facets of the family. The same happens for $(11\bar22)$. Since the rotation maps the basal plane onto itself, all six inclinations in a family are equal.

\subsection{Where $43.2^\circ$ came from}

If the axes are drawn at $60^\circ$, the first distance is $a\sin60^\circ$, which equals $a\sin120^\circ$. The error cancels, and you still find $61.96^\circ$.

For the second facet, the midpoint between two tips that are $60^\circ$ apart lies at $a\cos30^\circ=0.8660\,a$ instead of $0.5000\,a$. The slope becomes $0.8130/0.8660=0.939$, and the angle $43.19^\circ$.

That is the correct angle of a different facet. Your second axis was really $\mathbf a_1+\mathbf a_2=-\mathbf a_3$. A plane through the tips of $\mathbf a_1$ and $-\mathbf a_3$ has $h=1$ and $i=-1$, hence $k=0$. With $l=2$ it is $(10\bar12)$.

\subsection{How the angles depend on $c/a$}

Write $r=c/a$. Both results have the form $\tan\theta=g\,r$, with $g=2/\sqrt3$ or $g=1$. For a small change $\delta r$,
\begin{equation}
\frac{\delta\theta}{\cos^2\theta}=g\,\delta r=\tan\theta\,\frac{\delta r}{r}
\quad\Longrightarrow\quad
\delta\theta=\sin\theta\cos\theta\,\frac{\delta r}{r},
\label{eq:sens}
\end{equation}
with $\delta\theta$ in radians. The value 1.626 is rounded to three decimals, so it may be off by up to 0.0005. This moves the two angles by $0.0073^\circ$ and $0.0079^\circ$, which leaves $62.0^\circ$ and $58.4^\circ$ unchanged but makes the second decimal of $61.96^\circ$ and $58.41^\circ$ uncertain by one unit.

Two limits show that the formulas behave sensibly. As $r\to0$ the cell is squashed flat and both facets sink into the basal plane. As $r\to\infty$ both become vertical. In between, $\{10\bar11\}$ is the steeper one, because $2/\sqrt3>1$.

A useful reference case is the ratio for which four neighbouring atoms of one kind form a regular tetrahedron of edge $a$. Such a tetrahedron has height $a\sqrt{2/3}$, and $c$ is twice this height, so $c/a=\sqrt{8/3}=1.6330$. The angles would then be $62.06^\circ$ and $58.52^\circ$. The departure of GaN from this ideal ratio thus costs only about $0.1^\circ$.

\subsection{What this means for your stripes}

A long stripe keeps a uniform cross-section if its side walls contain the stripe direction. The trace of $(10\bar11)$ runs along $\mathbf a_2$, a $\langle11\bar20\rangle$ direction. The trace of $(11\bar22)$ joins the tips of $\mathbf a_1$ and $\mathbf a_2$, so it runs along $\mathbf a_1-\mathbf a_2$, a $\langle1\bar100\rangle$ direction. In each case a half-turn about the $c$ axis supplies the opposite wall. The two stripe directions are $30^\circ$ apart.

Take a mask opening of width $W=3.0\ \mu\mathrm m$ and suppose that the base of the stripe stays pinned to its edges. At height $y$ each wall has moved inwards by $y/\tan\theta$, so the flat top has width
\begin{equation}
w(y)=W-\frac{2y}{\tan\theta}.
\end{equation}
Setting $w=0$ gives the height of the closed, triangular ridge:
\begin{equation}
H=\frac{W}{2}\tan\theta .
\end{equation}
At $y=1.0\ \mu\mathrm m$ the top widths are
\begin{align}
\{10\bar11\}:\quad w&=3.0-\frac{2.0}{1.8775}=1.935\ \mu\mathrm m,\\
\{11\bar22\}:\quad w&=3.0-\frac{2.0}{1.6260}=1.770\ \mu\mathrm m,
\end{align}
and the closed ridges have heights
\begin{align}
\{10\bar11\}:\quad H&=1.5\times1.8775=2.816\ \mu\mathrm m,\\
\{11\bar22\}:\quad H&=1.5\times1.6260=2.439\ \mu\mathrm m.
\end{align}
The comparison is made at equal base width. It says nothing about equal growth time, since the growth rates do not enter.

\subsection{How far to trust the angles on a real wafer}

The material values in this section are rough typical ones, meant to size the corrections.

\textbf{Temperature.} GaN expands more along $a$ than along $c$. With a difference of $2.4\times10^{-6}\ \mathrm K^{-1}$ and heating by 1000 K, $c/a$ falls to 1.6221 during growth. Both angles are then about $0.06^\circ$ smaller. This difference is a handbook value treated as constant. The coefficients depend on temperature and smaller differences are also reported, so $0.06^\circ$ is best read as a generous estimate; a difference of $0.5\times10^{-6}\ \mathrm K^{-1}$ would give only about $0.01^\circ$. A facet that remains a lattice plane follows the lattice back on cooling, so this shift is absent from a cross-section measured at room temperature.

\textbf{Strain.} A foreign substrate may compress the layer in the plane by 0.2\%, and the layer then stretches by about 0.1\% along $c$. This raises $c/a$ to 1.6309 and the angles by $0.07^\circ$ to $0.08^\circ$. By equation (\ref{eq:sens}), in-plane tension acts the other way. These numbers assume equal strain in all in-plane directions, as in a continuous film. A ridge that has relaxed across the stripe and stays compressed by 0.2\% only along it shifts by less than $0.01^\circ$, and towards smaller angles.

\textbf{Miscut.} If the wafer surface is tilted by $0.3^\circ$ from (0001) across the stripe, the angles to the basal plane do not change, but the angles to the wafer surface do. The two $\{10\bar11\}$ walls then appear at $61.66^\circ$ and $62.26^\circ$, and the two $\{11\bar22\}$ walls at $58.11^\circ$ and $58.71^\circ$. The mean of the two sides removes this tilt.

Adding the sizes of all three shifts, which is cautious for a wafer measured cold, gives $0.43^\circ$ for $\{10\bar11\}$ and $0.44^\circ$ for $\{11\bar22\}$, together $0.87^\circ$. The facet angles differ by $3.55^\circ$, which leaves $2.68^\circ$ between the two ranges. For corrections of this size, and in a section cut perpendicular to the stripe, a measured angle can therefore tell these two facets apart if its own error is below about $1.3^\circ$. This margin assumes that the crystal under the walls is not tilted. Where it has grown sideways over the mask, the lattice of the two wings is often tilted in opposite senses about the stripe axis. The mean of the two sides does not remove such a tilt, and if its sense is unknown it reduces the margin degree for degree: a tilt of $1^\circ$ leaves about $0.3^\circ$.

\textbf{Direction of the cut.} If the section is turned about the $c$ axis by an angle $\varphi$ away from the perpendicular cut, the wall seen face-on has the smaller slope $\tan\theta\cos\varphi$. This can mislead you badly. Of the three $\{1\bar100\}$ planes, one runs along a given $\langle11\bar20\rangle$ stripe and gives no cross-section. A section along either of the other two is turned by $30^\circ$, and the slope of a $\{10\bar11\}$ wall then appears as $(2/\sqrt3)(c/a)\cos30^\circ=c/a$. That is $58.4^\circ$, exactly the true angle of $\{11\bar22\}$. So check the direction of the cut against that of the stripe before you compare angles.

The ridge height is less secure than the angle. If the crystal spreads over the mask by $0.10\ \mu\mathrm m$ on each side, the height grows by $0.10\tan\theta$, which is $0.188\ \mu\mathrm m$ for $\{10\bar11\}$ and $0.163\ \mu\mathrm m$ for $\{11\bar22\}$. This is about 7\% of the pinned-base height in both cases. A flat top $0.05\ \mu\mathrm m$ wide lowers the ridge by $0.047$ or $0.041\ \mu\mathrm m$.

Finally, the geometry gives the angle of a facet once that facet is present. It does not predict which facet will form. That depends on growth conditions such as temperature, pressure and gas composition, as well as on stripe direction. A stripe along $\langle1\bar100\rangle$, for instance, can also have vertical $\{11\bar20\}$ walls, which contain the same direction. If a wall is a staircase of different facets, its average slope need not match either of your two angles. The numerical output below lists the inputs and the main results.

\section*{Values computed for the example and the checks}
\begin{verbatim}
c/a ratio: 1.626
Angle between the two stripe directions: 30.0 degree
Window width W: 3.0 um; flat-topped stage height: 1.0 um
Expansion coefficient, a minus c (rough): 2.4e-06 1/K
Heating from room to growth temperature (rough): 1000 K
In-plane strain (rough): -0.2 %
Strain along c: 0.1 %
c/a when hot: 1.6221; c/a when strained: 1.6309
Miscut across the stripe (rough): 0.3 degree
Mask overgrowth per side (rough): 0.10 um
Flat top left on ridge (rough): 0.05 um
--- Facet {10-11} ---
Trace distance d: 0.8660 a
Height on c axis z: 1.6260 a
tan(theta) = z/d: 1.8775
Inclination theta: 61.96 degree
Angle if axes are wrongly put at 60 degrees: 61.96 degree
Angle for ideal c/a = 1.6330: 62.06 degree
Top width at the flat-topped stage: 1.935 um
Height of closed ridge: 2.816 um
Shift from heating: -0.057 degree
Shift from strain: +0.071 degree
Shift if c/a rises by 0.0005: +0.0073 degree
Sides seen from miscut wafer: 61.66 and 62.26 degree
Sum of heating, strain and miscut shifts: 0.43 degree
Height gain from mask overgrowth: 0.188 um
Height loss from flat top: 0.047 um
--- Facet {11-22} ---
Trace distance d: 0.5000 a
Height on c axis z: 0.8130 a
tan(theta) = z/d: 1.6260
Inclination theta: 58.41 degree
Angle if axes are wrongly put at 60 degrees: 43.19 degree
Angle for ideal c/a = 1.6330: 58.52 degree
Top width at the flat-topped stage: 1.770 um
Height of closed ridge: 2.439 um
Shift from heating: -0.061 degree
Shift from strain: +0.077 degree
Shift if c/a rises by 0.0005: +0.0079 degree
Sides seen from miscut wafer: 58.11 and 58.71 degree
Sum of heating, strain and miscut shifts: 0.44 degree
Height gain from mask overgrowth: 0.163 um
Height loss from flat top: 0.041 um
--- Comparison ---
Gap between the two facet angles: 3.55 degree
Sum of shifts over both facets: 0.87 degree
\end{verbatim}
